**Negative effective repulsion from linear lattice coupling**

The program examines $U_{\rm eff}=E(2)+E(0)-2E(1)=U-\lambda^2/K$, where $E(n)$ is the relaxed energy with $n$ electrons, $U$ the fixed-ion repulsion, $\lambda$ the coupling and $K$ the stiffness. It asserts that this formula agrees with numerical minimization for one and four modes, and with diagonalization of the one-mode electron-oscillator Hamiltonian. For five couplings it asserts that $V^+$ has a stable Fermi-level window only when twice the one-electron relaxation energy is below $U$. Further assertions cover the vertical removal energy, the largest thermal share of $V^+$, the formula for occupation-dependent stiffness and the far-field polarization shift. For rough model values in the regime of an oxygen vacancy in HfO₂, the output gives $U_{\rm eff}=-0.5$ eV, although the one-electron relaxation energy, 0.75 eV, is below $U=1.0$ eV. The output also shows that changes in stiffness, anharmonicity and distant-ion polarization can shift this value by amounts ranging from about a quarter of its size to more than its size.

## Check in Python

```python
"""Negative effective repulsion of a vacancy level coupled to the lattice.

Result under test: for
  H = level*n + U*n_up*n_dn - coupling*n*Q + stiffness*Q^2/2 + P^2/(2*mass)
the relaxed energies E(n) obey
  U_eff = E(2) + E(0) - 2 E(1) = U - coupling^2/stiffness,
which is negative when TWICE the one-electron relaxation energy exceeds U.

n: electrons in the vacancy orbital (0, 1, 2 = charge 2+, +, 0)
Q: normalized inward breathing of four Hf neighbours (each moves Q/2)
Energies in eV from the oxide conduction edge, lengths in angstrom.
Model values are rough, in the regime of an oxygen vacancy in HfO2.
"""
import numpy as np
from scipy import constants as sc
from scipy import sparse
from scipy.integrate import quad
from scipy.optimize import brentq, minimize, minimize_scalar

EV = sc.e
ANG = sc.angstrom

U = 1.0
level = -1.0
coupling = 6.0
stiffness = 24.0
mass_u = 178.5


def energy(n, Q, lam=coupling, stiff_change=0.0, cubic=0.0, force=0.0):
    """Energy at fixed Q; stiff_change is the added stiffness per electron."""
    electronic = level * n + (U if n == 2 else 0.0)
    lattice = 0.5 * (stiffness + stiff_change * n) * Q**2 + cubic * Q**3 / 6
    return electronic + lattice - (lam * n + force) * Q


def relax(n, **options):
    """Minimum over Q found numerically: returns energy and position."""
    found = minimize_scalar(lambda Q: energy(n, Q, **options),
                            bounds=(-2.0, 2.0), method="bounded",
                            options={"xatol": 1e-10})
    return found.fun, found.x


def repulsion(**options):
    E = [relax(n, **options)[0] for n in range(3)]
    return E[2] + E[0] - 2 * E[1]


# Classical lattice: numerical minimization against the derived formula.
U_eff = U - coupling**2 / stiffness
E_R = coupling**2 / (2 * stiffness)
E = []
for n in range(3):
    En, Qn = relax(n)
    E.append(En)
    assert abs(Qn - coupling * n / stiffness) < 1e-6
    assert abs(En - (level * n + U * n * (n - 1) / 2 - E_R * n**2)) < 1e-9
assert abs(repulsion() - U_eff) < 1e-9
assert abs(energy(1, 0.0) - E[1] - E_R) < 1e-9
# A constant force (another reference charge state) must not matter.
assert abs(repulsion(force=-5.0) - U_eff) < 1e-9

# Several coupled modes.
rng = np.random.default_rng(4)
A = rng.normal(size=(4, 4))
K_matrix = A @ A.T + 10 * np.eye(4)
lam_vector = rng.normal(size=4) * 3
E_modes = []
for n in range(3):
    found = minimize(lambda q: level * n + (U if n == 2 else 0.0)
                     + 0.5 * q @ K_matrix @ q - n * lam_vector @ q,
                     np.zeros(4), method="BFGS")
    E_modes.append(found.fun)
U_modes = E_modes[2] + E_modes[0] - 2 * E_modes[1]
assert abs(U_modes - (U - lam_vector @ np.linalg.solve(K_matrix, lam_vector))) < 1e-6

# When does the one-electron state have a window of Fermi levels?
fermi_grid = np.linspace(-6.0, 1.0, 7001)
for lam in (3.0, 4.0, 4.8, 5.0, 6.0):
    e0, e1, e2 = [relax(n, lam=lam)[0] for n in range(3)]
    has_window = np.any(e1 - fermi_grid < np.minimum(e0, e2 - 2 * fermi_grid) - 1e-9)
    one_electron_relaxation = energy(1, 0.0, lam=lam) - e1
    assert has_window == (2 * one_electron_relaxation < U)
# The example separates the correct condition from the loose one.
assert E_R < U < 2 * E_R and repulsion() < 0
critical_coupling = brentq(lambda lam: repulsion(lam=lam), 1.0, 8.0)
assert abs(critical_coupling - np.sqrt(U * stiffness)) < 1e-6

# Quantum lattice: electron Fock space times a truncated oscillator.
omega = np.sqrt(stiffness * EV / ANG**2 / (mass_u * sc.atomic_mass))
quantum = sc.hbar * omega / EV
Q_zero = np.sqrt(sc.hbar / (2 * mass_u * sc.atomic_mass * omega)) / ANG
size = 420
lower = sparse.diags(np.sqrt(np.arange(1, size)), 1)
Q_op = Q_zero * (lower + lower.T)
oscillator = quantum * (lower.T @ lower + 0.5 * sparse.identity(size))
number = np.diag([0.0, 1.0])
n_up, n_dn = np.kron(number, np.eye(2)), np.kron(np.eye(2), number)
n_tot = n_up + n_dn
H = (sparse.kron(level * n_tot + U * n_up @ n_dn, sparse.identity(size))
     + sparse.kron(np.eye(4), oscillator)
     - coupling * sparse.kron(n_tot, Q_op)).tocsr()
blocks = [H[c * size:(c + 1) * size, c * size:(c + 1) * size].toarray()
          for c in range(4)]
solved = [np.linalg.eigh(block) for block in blocks]
spectra = [s[0] for s in solved]
U_quantum = spectra[3][0] + spectra[0][0] - spectra[1][0] - spectra[2][0]
assert abs(U_quantum - U_eff) < 1e-8
for c, n in enumerate((0, 1, 1, 2)):
    expected = E[n] + quantum * (np.arange(6) + 0.5)
    assert np.allclose(spectra[c][:6], expected, atol=1e-7)

# Vertical processes, from quantum expectation values.
psi1, psi2 = solved[1][1][:, 0], solved[3][1][:, 0]
U_vertical = psi1 @ (blocks[3] + blocks[0] - blocks[1] - blocks[2]) @ psi1
assert abs(U_vertical - U) < 1e-8
vertical_removal = psi2 @ blocks[1] @ psi2 - spectra[3][0]
assert abs(vertical_removal - (E[1] - E[2] + E_R)) < 1e-7

# Equilibrium share of V+ from sums over the quantum spectrum.
pair_level = (E[2] - E[0]) / 2


def share_plus(fermi, T):
    kT = sc.k * T / EV
    w = [np.exp(-(spectra[c] - n * fermi) / kT).sum()
         for c, n in enumerate((0, 1, 1, 2))]
    return (w[1] + w[2]) / sum(w)


shares = {}
for T in (300.0, 400.0):
    best = minimize_scalar(lambda f: -np.log(share_plus(f, T)),
                           bounds=(-2.6, -1.4), method="bounded",
                           options={"xatol": 1e-8})
    shares[T] = np.exp(-best.fun)
    closed = 1 / (1 + np.exp(-U_eff / (2 * sc.k * T / EV)))
    assert abs(best.x - pair_level) < 1e-4
    assert abs(shares[T] / closed - 1) < 1e-5

# Neglected effect: stiffness that depends on the occupation, with the
# extra stiffness centred at the relaxed geometry of the empty level.
# The size of the effect depends on this choice of centre.
dK = 0.10 * stiffness


def closed_stiff(change):
    return U - coupling**2 * stiffness / ((stiffness + change)
                                          * (stiffness + 2 * change))


U_hard, U_soft = repulsion(stiff_change=dK), repulsion(stiff_change=-dK)
assert abs(U_hard - closed_stiff(dK)) < 1e-8
assert abs(U_soft - closed_stiff(-dK)) < 1e-8
critical_dK = brentq(lambda x: repulsion(stiff_change=x), 0.0, stiffness)

# Neglected effect: cubic term changing the curvature by 20 % at Q(n=2).
Q2 = relax(2)[1]
cubic = 0.20 * stiffness / Q2
U_cubic_hard, U_cubic_soft = repulsion(cubic=cubic), repulsion(cubic=-cubic)
U_both_hard = repulsion(stiff_change=dK, cubic=cubic)

# Neglected effect: ionic polarization beyond a sphere around the vacancy.
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) / ANG
radius, eps_fast, eps_static = 3.0, 4.5, 20.0
contrast = 1 / eps_fast - 1 / eps_static


def far_energy(charge):
    """Field energy gained outside the sphere when the ions respond."""
    density = lambda r: coulomb * charge**2 / (2 * r**2) * contrast
    return -quad(density, radius, np.inf)[0]


far_shift = far_energy(0) + far_energy(2) - 2 * far_energy(1)
assert abs(far_shift + coulomb * contrast / radius) < 1e-7

# Neglected effect: vibrational free energy at 400 K with changed stiffness.
kT_use = sc.k * 400.0 / EV
F_vib = [kT_use * np.log(2 * np.sinh(quantum * np.sqrt(1 + n * dK / stiffness)
                                     / (2 * kT_use))) for n in range(3)]
vib_shift = F_vib[2] + F_vib[0] - 2 * F_vib[1]

# Neglected effects: other vacancies, applied field, tunnelling.
density_cm3 = 1e19
spacing_nm = density_cm3 ** (-1 / 3) * 1e7
pair_energy = coulomb / (eps_static * spacing_nm * 10)
field_MV_cm, depth_nm = 1.0, 1.0
field_V_ang = field_MV_cm * 1e8 * ANG
field_shift = field_V_ang * depth_nm * 10
quadratic_shift = 0.5 * radius**3 * field_V_ang**2 / coulomb
tunnel_mass, barrier = 0.2, -level
decay = np.sqrt(2 * tunnel_mass * sc.m_e * barrier * EV) / sc.hbar * ANG
broadening = barrier * np.exp(-2 * decay * depth_nm * 10)
assert max(abs(vib_shift), pair_energy, quadratic_shift, broadening) < 0.1 * abs(U_eff)

silicon_edge, silicon_gap = -1.5, 1.12
assert silicon_edge - silicon_gap < pair_level < silicon_edge
hartree = sc.physical_constants["Hartree energy in eV"][0]

print(f"Input U, ions fixed: {U:.2f} eV")
print(f"Input orbital energy at Q = 0: {level:.2f} eV")
print(f"Input coupling: {coupling:.2f} eV/angstrom")
print(f"Input stiffness: {stiffness:.2f} eV/angstrom^2")
print(f"Input mass: {mass_u:.1f} u")
print(f"Q per electron: {relax(1)[1]:.3f} angstrom")
print(f"Shift of each Hf per electron: {relax(1)[1] / 2:.3f} angstrom")
print(f"One-electron relaxation energy: {energy(1, 0.0) - E[1]:.3f} eV")
print(f"coupling^2/stiffness: {coupling**2 / stiffness:.3f} eV")
print(f"U_eff by minimization: {repulsion():.4f} eV")
print(f"U_eff by quantum diagonalization: {U_quantum:.4f} eV")
print(f"U_eff converted: {U_eff / hartree:.5f} hartree")
print(f"Critical coupling for U_eff = 0: {critical_coupling:.3f} eV/angstrom")
print(f"Relaxed E(1): {E[1]:.3f} eV")
print(f"Relaxed E(2): {E[2]:.3f} eV")
print(f"Level (2+/+): {E[1] - E[0]:.3f} eV")
print(f"Level (+/0): {E[2] - E[1]:.3f} eV")
print(f"Pair level (2+/0): {pair_level:.3f} eV")
print(f"Input Si conduction edge (rough): {silicon_edge:.2f} eV")
print(f"Input Si gap: {silicon_gap:.2f} eV")
print(f"Pair level below Si conduction edge: {silicon_edge - pair_level:.2f} eV")
print(f"Vibrational quantum: {quantum:.4f} eV")
print(f"Fixed-lattice repulsion, quantum mean: {U_vertical:.4f} eV")
print(f"Vertical removal energy from V0: {vertical_removal:.3f} eV")
print(f"Thermal removal energy from V0: {E[1] - E[2]:.3f} eV")
print(f"Largest V+ share at 300 K: {shares[300.0]:.2e}")
print(f"Largest V+ share at 400 K: {shares[400.0]:.2e}")
print("Neglected effects:")
print(f"U_eff, stiffness +10 % per electron: {U_hard:.3f} eV")
print(f"U_eff, stiffness -10 % per electron: {U_soft:.3f} eV")
print(f"Stiffening about the empty-level geometry that gives U_eff = 0: {100 * critical_dK / stiffness:.1f} % per electron")
print(f"U_eff, cubic term, curvature +20 % at Q(2): {U_cubic_hard:.3f} eV")
print(f"U_eff, cubic term, curvature -20 % at Q(2): {U_cubic_soft:.3f} eV")
print(f"U_eff, both hardenings: {U_both_hard:.3f} eV")
print(f"Input far-field radius: {radius:.1f} angstrom")
print(f"Input permittivities (rough): {eps_fast:.1f} fast, {eps_static:.1f} static")
print(f"Far-field polarization shift of U_eff: {far_shift:.3f} eV")
print(f"U_eff, far field added: {U_eff + far_shift:.3f} eV")
print(f"U_eff, both hardenings and far field: {U_both_hard + far_shift:.3f} eV")
print(f"Vibrational free-energy shift, 400 K: {vib_shift:.1e} eV")
print(f"Input vacancy density: {density_cm3:.0e} cm^-3")
print(f"Inverse cube root of vacancy density: {spacing_nm:.2f} nm")
print(f"V+ to V+ repulsion at that spacing: {pair_energy:.4f} eV")
print(f"Input field: {field_MV_cm:.1f} MV/cm")
print(f"Input distance from electrode: {depth_nm:.1f} nm")
print(f"Field shift of levels (size): {field_shift:.3f} eV")
print(f"Quadratic field energy (size): {quadratic_shift:.1e} eV")
print(f"Input tunnelling mass (rough): {tunnel_mass:.2f} electron masses")
print(f"Input tunnelling barrier: {barrier:.2f} eV")
print(f"Tunnel broadening (order of magnitude, unrelaxed level): {broadening:.4f} eV")
print("all tests passed")
```

Running it gives:

```
Input U, ions fixed: 1.00 eV
Input orbital energy at Q = 0: -1.00 eV
Input coupling: 6.00 eV/angstrom
Input stiffness: 24.00 eV/angstrom^2
Input mass: 178.5 u
Q per electron: 0.250 angstrom
Shift of each Hf per electron: 0.125 angstrom
One-electron relaxation energy: 0.750 eV
coupling^2/stiffness: 1.500 eV
U_eff by minimization: -0.5000 eV
U_eff by quantum diagonalization: -0.5000 eV
U_eff converted: -0.01837 hartree
Critical coupling for U_eff = 0: 4.899 eV/angstrom
Relaxed E(1): -1.750 eV
Relaxed E(2): -4.000 eV
Level (2+/+): -1.750 eV
Level (+/0): -2.250 eV
Pair level (2+/0): -2.000 eV
Input Si conduction edge (rough): -1.50 eV
Input Si gap: 1.12 eV
Pair level below Si conduction edge: 0.50 eV
Vibrational quantum: 0.0237 eV
Fixed-lattice repulsion, quantum mean: 1.0000 eV
Vertical removal energy from V0: 3.000 eV
Thermal removal energy from V0: 2.250 eV
Largest V+ share at 300 K: 6.31e-05
Largest V+ share at 400 K: 7.08e-04
Neglected effects:
U_eff, stiffness +10 % per electron: -0.136 eV
U_eff, stiffness -10 % per electron: -1.083 eV
Stiffening about the empty-level geometry that gives U_eff = 0: 15.1 % per electron
U_eff, cubic term, curvature +20 % at Q(2): -0.372 eV
U_eff, cubic term, curvature -20 % at Q(2): -0.684 eV
U_eff, both hardenings: -0.067 eV
Input far-field radius: 3.0 angstrom
Input permittivities (rough): 4.5 fast, 20.0 static
Far-field polarization shift of U_eff: -0.827 eV
U_eff, far field added: -1.327 eV
U_eff, both hardenings and far field: -0.893 eV
Vibrational free-energy shift, 400 K: -1.4e-04 eV
Input vacancy density: 1e+19 cm^-3
Inverse cube root of vacancy density: 4.64 nm
V+ to V+ repulsion at that spacing: 0.0155 eV
Input field: 1.0 MV/cm
Input distance from electrode: 1.0 nm
Field shift of levels (size): 0.100 eV
Quadratic field energy (size): 9.4e-05 eV
Input tunnelling mass (rough): 0.20 electron masses
Input tunnelling barrier: 1.00 eV
Tunnel broadening (order of magnitude, unrelaxed level): 0.0102 eV
all tests passed
```
